# Matching envelope functions in a GaAs/Al0.3Ga0.7As quantum well

## Problem

A layer of GaAs of width \(L=100\) Å (10 nm) lies between thick layers of Al\(_{0.3}\)Ga\(_{0.7}\)As. A conduction electron has effective mass \(m_w\) in the well, \(|z|<L/2\), and \(m_b\) in the barriers. Its potential energy is \(0\) in the well and \(V_0\) in the barriers. Take

\[
m_w=0.067,\qquad m_b=0.092,\qquad V_0=0.24\ \text{eV}.
\]

These are rounded customary values for this pair of materials, used here as inputs. Masses are in units of the free-electron mass. The algebra is in atomic units, \(\hbar=m_e=e=1\); numbers are in eV and Å, with \(\hbar^2/2m_e=3.810\) eV Å\(^2\).

The envelope function \(\psi(z)\) of an electron at rest in the plane of the layers obeys the BenDaniel-Duke equation

\[
-\frac12\frac{d}{dz}\left(\frac1{m(z)}\frac{d\psi}{dz}\right)+V(z)\psi=E\psi .
\]

The bands are taken as parabolic and flat, the interfaces as abrupt, and the electron as alone.

(a) Which quantities are continuous at an interface?

(b) Derive the conditions for the bound levels, and find how many there are and their energies.

(c) Suppose \(\psi'\) is matched instead of \(\psi'/m\), with the correct masses kept in the wave numbers. How large is the error of each level, and what is its sign?

(d) Explain the size of the ground-state error by a simple estimate.

(e) Are the states obtained in (c) orthogonal?

## Hints

1. For (a), integrate the equation over a short interval around the interface. Ask which terms survive when the interval shrinks.
2. For (b), use the symmetry of the well, so that one interface is enough. Divide the two matching conditions to remove the amplitudes.
3. The variable \(\theta=kL/2\) turns the problem into one with two parameters: a well strength and a factor that contains the mass ratio.
4. For (c), write the wrong condition in the same form as the right one. Compare both with a well that has mass \(m_w\) everywhere.
5. For (d), ask how wide a well with hard walls must be to have the same ground-state energy.
6. For (e), multiply the equation of one state by the other state, subtract the exchanged product, and integrate.

## Solution

### (a) The matching conditions

Integrate the equation from \(b-\epsilon\) to \(b+\epsilon\), where \(b=L/2\):

\[
-\frac12\left[\frac{\psi'}{m}\right]_{b-\epsilon}^{b+\epsilon}
=\int_{b-\epsilon}^{b+\epsilon}(E-V)\psi\,dz .
\]

The integrand on the right is finite, so the integral vanishes as \(\epsilon\to0\). Hence \(\psi'/m\) is continuous. The function \(\psi\) is continuous too: a jump would put a delta function into \(\psi'\), and its derivative could not be balanced by the finite terms of the equation.

The slope \(\psi'\) itself therefore jumps by the factor \(m_b/m_w=1.373\) on entering the barrier. These conditions are consistent with conservation of probability. From \(i\,\partial_t\psi=H\psi\),

\[
\partial_t|\psi|^2=2\,\mathrm{Im}(\psi^*H\psi)
=-\mathrm{Im}\left[\psi^*\left(\frac{\psi'}{m}\right)'\right]
=-\frac{\partial}{\partial z}\,\mathrm{Im}\left(\frac{\psi^*\psi'}{m}\right).
\]

The last step holds because the extra term \(|\psi'|^2/m\) is real. The current is thus \(j=\mathrm{Im}(\psi^*\psi')/m\), and it is continuous when \(\psi\) and \(\psi'/m\) are.

The order of \(1/m\) and the derivatives is an assumption of the model. The operator \(\frac12 m^{-1/2}p^2m^{-1/2}\), with \(p=-i\,d/dz\), is also Hermitian and agrees with the one above inside each uniform layer, so hermiticity alone does not select the BenDaniel-Duke form. Below, "correct" and "error" are meant relative to the BenDaniel-Duke equation, which the problem assumes.

### (b) The bound levels

For \(0<E<V_0\) define

\[
k=\sqrt{2m_wE},\qquad \kappa=\sqrt{2m_b(V_0-E)} .
\]

The well is symmetric, so each bound state is even or odd. An even state is \(A\cos kz\) in the well and \(Be^{-\kappa(z-L/2)}\) on the right. At \(z=L/2\),

\[
A\cos\frac{kL}2=B,\qquad
-\frac{k}{m_w}A\sin\frac{kL}2=-\frac{\kappa}{m_b}B .
\]

Here \(B\neq0\), since \(B=0\) would require the sine and the cosine to vanish together. Dividing the second equation by the first gives

\[
\frac{k}{m_w}\tan\frac{kL}2=\frac{\kappa}{m_b}\qquad\text{(even)}.
\]

For an odd state the cosine in the well becomes a sine, whose derivative has the opposite sign:

\[
-\frac{k}{m_w}\cot\frac{kL}2=\frac{\kappa}{m_b}\qquad\text{(odd)}.
\]

Now set

\[
\theta=\frac{kL}2,\qquad \theta_0=\frac{k_0L}2,\qquad k_0=\sqrt{2m_wV_0},\qquad R=\sqrt{\theta_0^2-\theta^2}.
\]

Since \(\kappa^2=(m_b/m_w)(k_0^2-k^2)\), we have \(\kappa L/2=\sqrt{m_b/m_w}\,R\). Multiplying the even condition by \(m_wL/2\) gives

\[
\theta\tan\theta=\frac{m_w}{m_b}\sqrt{\frac{m_b}{m_w}}\,R=sR,\qquad s=\sqrt{\frac{m_w}{m_b}} .
\]

The odd condition becomes \(-\theta\cot\theta=sR\). Because \(-\cot\theta=\tan(\theta-\pi/2)\), both parities fit into one equation:

\[
\theta=(n-1)\frac\pi2+\arctan\frac{sR}{\theta},\qquad n=1,2,3,\dots
\]

Odd \(n\) gives even states, and even \(n\) gives odd states.

The left side rises with \(\theta\). The right side falls, because \(R/\theta=\sqrt{\theta_0^2/\theta^2-1}\) falls. There is thus at most one root for each \(n\). At \(\theta=\theta_0\) the arctangent is zero, so the curves cross below \(\theta_0\) if \(\theta_0>(n-1)\pi/2\), and otherwise they do not. In numbers,

\[
\theta_0=50\sqrt{\frac{0.067\times0.24}{3.810}}=3.248=2.068\times\frac\pi2 ,
\]

so \(n=1,2,3\) are bound. The third level only just exists.

The roots must be found numerically; a bracketing root finder serves, since each root is enclosed. For \(n=1\) it gives \(\theta=1.1524\), hence

\[
E_1=V_0\frac{\theta^2}{\theta_0^2}=0.24\left(\frac{1.1524}{3.2483}\right)^2=0.0302\ \text{eV}.
\]

To see the matching at work, insert \(k=0.02305\) Å\(^{-1}\), \(\kappa=0.07118\) Å\(^{-1}\) and \(\tan\theta=2.249\):

\[
\frac{0.02305}{0.067}\times2.249=0.774\ \text{Å}^{-1},\qquad
\frac{0.07118}{0.092}=0.774\ \text{Å}^{-1}.
\]

The other two roots, \(\theta=2.2831\) and \(3.2306\), give \(E_2=0.1186\) eV and \(E_3=0.2374\) eV.

### (c) The error of matching the plain derivative

If \(\psi'\) is matched, the masses disappear from the second condition, and the even states obey \(k\tan(kL/2)=\kappa\). With the same expression for \(\kappa\),

\[
\theta\tan\theta=\sqrt{\frac{m_b}{m_w}}\,R .
\]

This is the earlier equation with \(s\) replaced by \(\sqrt{m_b/m_w}\). The odd states change in the same way. A well with mass \(m_w\) everywhere has \(\kappa L/2=R\) and no mass factor in the matching, so it has \(s=1\). The three cases are

\[
s=0.853\ \text{(correct)},\qquad s=1\ \text{(equal mass)},\qquad s=1.172\ \text{(plain)}.
\]

A larger \(s\) raises the right side of the equation for \(\theta\) at every \(\theta<\theta_0\). The crossing with the rising left side then moves to larger \(\theta\). Every bound level therefore satisfies

\[
E_{\text{correct}}<E_{\text{equal mass}}<E_{\text{plain}}\qquad(m_b>m_w).
\]

The number of levels is the same in all three cases, since its condition does not contain \(s\).

The energies in eV are as follows. Differences were taken before rounding, and the percentages refer to the correct energy, measured from the bottom of the well.

| \(n\) | correct | equal mass | plain | plain − correct |
|---|---|---|---|---|
| 1 | 0.0302 | 0.0324 | 0.0346 | 0.0044 (14.6 %) |
| 2 | 0.1186 | 0.1243 | 0.1302 | 0.0117 (9.8 %) |
| 3 | 0.2374 | 0.2379 | 0.2384 | 0.0010 (0.4 %) |

The ground state comes out 4.4 meV too high. The spacing \(E_2-E_1\), which sets the energy of the transition between the two lowest levels in this one-electron model, becomes 0.0956 eV instead of 0.0884 eV, an error of 8.2 %. These sizes belong to the constant-mass model. In the real materials the bands are not parabolic: a bound electron lies above the band edge of the well, where the mass is larger than \(m_w\), and below that of the barrier, where it is smaller than \(m_b\), so the mismatch shrinks. With \(m_w(E)=m_w(1+E/E_w)\), \(m_b(E)=m_b[1-(V_0-E)/E_b]\), \(E_b=E_wm_b/m_w\) and \(E_w\) between 1.16 and 1.5 eV, the errors keep their sign, but the ground-state error falls to 2.0–2.6 meV and that of the spacing to 3–4 %.

The order of the columns shows what goes wrong. A heavier barrier mass has two effects. It multiplies \(\kappa\) by \(\sqrt{m_b/m_w}\) at given energy, which makes the tail shorter and pushes the level up. It also divides the barrier slope by \(m_b/m_w\) in the matching condition, which pushes the level down. The second effect is the stronger, and the net factor is \(\sqrt{m_w/m_b}<1\). Plain matching keeps the first effect and drops the second. It therefore gives the mass difference the wrong sign of influence: the ground state should fall by 0.0022 eV from its equal-mass value, but it rises by about as much. Ignoring the mass difference altogether would be more accurate here than including it in \(\kappa\) alone.

The small error of the third level needs care. The plain level lies above the correct one and below the barrier top, so the error cannot exceed the binding energy of the correct level, and this level is barely bound. Measured against the binding energy \(V_0-E_3=0.0026\) eV, the error of 0.0010 eV is nearly 40 %.

### (d) An estimate from an effective width

For positive \(x\), \(\arctan x=\pi/2-\arctan(1/x)\). The equation for the levels can therefore be written

\[
\theta=\frac{n\pi}2-\arctan\frac{\theta}{sR}.
\]

For a low level in a deep well, \(\theta\ll\theta_0\). Then \(R\approx\theta_0\), and the arctangent is close to its small argument:

\[
\theta\left(1+\frac1{s\theta_0}\right)\approx\frac{n\pi}2 .
\]

Insert \(\theta=kL/2\) and \(\theta_0=k_0L/2\):

\[
k\approx\frac{n\pi}{L+2d},\qquad d=\frac1{sk_0}.
\]

This is the wave number in a hard-wall well that is wider by \(d\) on each side. With \(\kappa_0=\sqrt{2m_bV_0}=k_0\sqrt{m_b/m_w}=0.0761\) Å\(^{-1}\), the two matchings give

\[
d_{\text{correct}}=\frac{m_b}{m_w\kappa_0}=18.0\ \text{Å},\qquad
d_{\text{plain}}=\frac1{\kappa_0}=13.1\ \text{Å}.
\]

The length \(d\) has a direct meaning. Correct matching gives \(\psi'/\psi=-m_w\kappa/m_b\) just inside the well. The tangent to \(\psi\) there, continued outward, reaches zero at the distance \(m_b/(m_w\kappa)\), which is \(d\) when \(\kappa\approx\kappa_0\). Plain matching makes the inner slope too steep, so the electron sees a narrower well. The ground-state estimates are

\[
E_1\approx\frac{3.810}{0.067}\left(\frac{\pi}{136.1}\right)^2=0.0303\ \text{eV},\qquad
\frac{3.810}{0.067}\left(\frac{\pi}{126.3}\right)^2=0.0352\ \text{eV}.
\]

Their difference, 0.0049 eV, is about a tenth larger than the computed error of 0.0044 eV.

The estimate is better than its small parameter suggests, since \(\theta/(s\theta_0)\) is about 0.42 for the correct ground state. The next order explains this. Use \(1/R\approx(1/\theta_0)(1+\theta^2/2\theta_0^2)\) and \(\arctan y\approx y-y^3/3\):

\[
\arctan\frac{\theta}{sR}\approx\frac{\theta}{s\theta_0}
+\left(\frac1{2s}-\frac1{3s^3}\right)\frac{\theta^3}{\theta_0^3}.
\]

The bracket is \(0.586-0.536=0.050\) for correct matching and \(0.427-0.207=0.220\) for plain matching. The two parts nearly cancel in the first case and less so in the second.

The formula also gives the trend. Since \(E\propto(1+1/s\theta_0)^{-2}\approx1-2/(s\theta_0)\), the relative error of a low level is, to leading order,

\[
\frac{E_{\text{plain}}-E_{\text{correct}}}{E_{\text{correct}}}\approx
\frac2{\theta_0}\left(\sqrt{\frac{m_b}{m_w}}-\sqrt{\frac{m_w}{m_b}}\right).
\]

It vanishes for equal masses and falls as \(1/L\) in wide wells. For the present well it gives 20 % instead of 14.6 %, so \(\theta_0=3.25\) is too small for this last expansion to be accurate.

### (e) Orthogonality

Multiply the equation in each layer by \(m\). The states of part (c) then obey

\[
-\frac12\psi''+mV\psi=Em\psi,\qquad \psi\ \text{and}\ \psi'\ \text{continuous}.
\]

Take two real solutions \(\psi_i,\psi_j\). Multiply the first equation by \(\psi_j\), the second by \(\psi_i\), and subtract. The potential terms cancel:

\[
-\frac12\frac{d}{dz}\left(\psi_j\psi_i'-\psi_i\psi_j'\right)=(E_i-E_j)\,m\,\psi_i\psi_j .
\]

The bracket is continuous and vanishes at infinity, so the left side integrates to zero. For \(E_i\neq E_j\),

\[
\int m\,\psi_i\psi_j\,dz=0 .
\]

The states are orthogonal with the weight \(m(z)\), not in the usual sense. Equivalently, the functions \(u=\sqrt{m}\,\psi\) are orthogonal with weight 1. Dividing the equation above by \(\sqrt m\) gives \(\frac12 m^{-1/2}p^2m^{-1/2}u+Vu=Eu\), so the energies of part (c) are the levels of the other Hermitian ordering named in (a). The loss of orthogonality shows that the \(\psi\) of part (c) cannot be read as the probability amplitude; it does not by itself decide which ordering describes a real interface. Let \(I_w\) and \(I_b\) be the integrals of \(\psi_1\psi_3\) over the well and the barriers. Then \(m_wI_w+m_bI_b=0\), and the ordinary overlap is

\[
I_w+I_b=\left(1-\frac{m_b}{m_w}\right)I_b .
\]

It is not zero, because both even states have tails of fixed sign in the barriers. Numerical integration with normalized states gives an overlap of magnitude 0.028. States of opposite parity remain orthogonal by symmetry.

With correct matching the same steps apply to the original equation. The bracket becomes \((\psi_j\psi_i'-\psi_i\psi_j')/m\), which is now the continuous quantity, and the weight is 1. The usual orthogonality holds.

## Variation 1: a lower barrier

*How many levels remain if \(V_0\) is 0.22 eV, and does the answer depend on the matching?*

The third level exists if \(\theta_0>\pi\), that is, if \(k_0>2\pi/L\). The barrier must exceed

\[
V_c=\frac{3.810}{0.067}\left(\frac{2\pi}{100}\right)^2=0.2245\ \text{eV}.
\]

At 0.22 eV two levels remain in the parabolic model, for either matching. At the threshold \(\kappa=0\), so the slope is zero on both sides of the interface, and a mass factor multiplying zero has no effect. For the same reason \(m_b\) is absent from \(V_c\).

The original barrier is only 0.0155 eV above \(V_c\). A modest change of the band offset, the width or \(m_w\) can remove the third level. Within the parabolic model its existence is thus a less secure prediction than the two lower energies. The threshold itself depends on the well mass at \(E=V_0\), where nonparabolicity matters. With \(m_w(E)=m_w(1+E/E_w)\) the condition becomes \(V_c(1+V_c/E_w)=0.2245\) eV, which gives \(V_c\approx0.19\)–\(0.20\) eV for \(E_w\) between 1.16 and 1.5 eV. A third level is then bound at 0.22 eV as well, so the count of two should not be carried over to a real GaAs well.

## Variation 2: an electron crossing one interface

*An electron with \(E=0.5\) eV arrives from the well material at a single step of height \(V_0=0.24\) eV. Is the flux conserved?*

Put the step at \(z=0\). The wave is \(e^{ikz}+re^{-ikz}\) on the left and \(te^{iqz}\) on the right, with \(q=\sqrt{2m_b(E-V_0)}\). Plain matching requires

\[
1+r=t,\qquad k(1-r)=qt,
\]

with the solution \(r=(k-q)/(k+q)\), \(t=2k/(k+q)\). The flux of a plane wave is its squared amplitude times wave number over mass. Reflected plus transmitted flux, relative to the incident flux, is

\[
F=r^2+\frac{q/m_b}{k/m_w}\,t^2
=\frac{(k-q)^2+4kq\,m_w/m_b}{(k+q)^2}
=1-\left(1-\frac{m_w}{m_b}\right)\frac{4kq}{(k+q)^2}.
\]

The last step uses \((k-q)^2=(k+q)^2-4kq\). With \(k=0.0938\) Å\(^{-1}\) and \(q=0.0792\) Å\(^{-1}\), the result is \(F=0.73\): 27 % of the incident flux is missing when \(\psi\) is read as the amplitude, with current \(\mathrm{Im}(\psi^*\psi')/m\). What plain matching conserves is \(\mathrm{Im}(\psi^*\psi')\), the current of the function \(u=\sqrt m\,\psi\) of part (e).

Correct matching replaces the second condition by \(v_w(1-r)=v_bt\), where \(v_w=k/m_w\) and \(v_b=q/m_b\) are the velocities. Then \(r=(v_w-v_b)/(v_w+v_b)\) and \(t=2v_w/(v_w+v_b)\), so that

\[
F=r^2+\frac{v_b}{v_w}t^2=\frac{(v_w-v_b)^2+4v_wv_b}{(v_w+v_b)^2}=1 .
\]

A single parabolic band does not describe real GaAs so far above the band edge, since 0.5 eV lies above the L valleys (about 0.3 eV), but the missing flux does not come from this. Both matchings use the same bands, and one of them conserves the flux.
